# Order-a improvement and the determinant bound of twisted-mass lattice fermions: a program that tests the result

```python
# Result under test: for a doublet  D_W(r) + m0 + i mu gamma5 tau3  at maximal
# twist (m0 within O(a) of its critical value, which is 0 for smooth fields),
# take correlators at fixed physical separation of local fields that do not mix
# with lower-dimensional ones and contain no one-sided lattice differences.
# Those even under chi -> i gamma5 tau1 chi have no error linear in the lattice
# spacing a, while the odd ones are O(a). Also,
# the doublet determinant is prod(q^2 + mu^2) >= mu^(2N), where q are the
# eigenvalues of gamma5 (D_W + m0) and N is the one-flavour dimension.
# Symbols: r Wilson parameter, m0 untwisted mass, mu twisted mass,
# M = sqrt(m0^2 + mu^2), omega twist angle, L box length, n = L/a.
import numpy as np

s0 = np.eye(2, dtype=complex)
s1 = np.array([[0, 1], [1, 0]], dtype=complex)
s2 = np.array([[0, -1j], [1j, 0]])
s3 = np.diag([1.0 + 0j, -1.0])


def wilson(shape, links, gammas, r=1.0):
    """Massless Wilson matrix in lattice units; index order spin, site, colour."""
    volume, nc = int(np.prod(shape)), links.shape[-1]
    index = np.arange(volume).reshape(shape)
    unit = np.eye(volume * nc)
    total = 0
    for d, gamma in enumerate(gammas):
        hop = np.zeros((volume, nc, volume, nc), dtype=complex)
        neighbour = np.roll(index, -1, axis=d).ravel()
        hop[np.arange(volume), :, neighbour, :] = links[d]
        hop = hop.reshape(volume * nc, volume * nc)
        back = hop.conj().T
        total = total + np.kron(gamma, (hop - back) / 2)
        total = total + r * np.kron(np.eye(len(gamma)), unit - (hop + back) / 2)
    return total


# ---- four dimensions, random SU(3) links: determinant and exact sign map ----
rng = np.random.default_rng(7)
gam4 = [np.kron(s2, s) for s in (s1, s2, s3)] + [np.kron(s1, s0)]
g5 = gam4[0] @ gam4[1] @ gam4[2] @ gam4[3]
shape4, vol4 = (2, 2, 2, 2), 16
links4 = np.zeros((4, vol4, 3, 3), dtype=complex)
for d in range(4):
    for site in range(vol4):
        z = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
        u = np.linalg.qr(z)[0]
        links4[d, site] = u / np.linalg.det(u) ** (1 / 3)
g5_full = np.kron(g5, np.eye(3 * vol4))
dim4 = len(g5_full)
m4, mu4 = 0.3, 0.2


def doublet(r, m):
    one = wilson(shape4, links4, gam4, r) + m * np.eye(dim4)
    return np.kron(s0, one) + 1j * mu4 * np.kron(s3, g5_full)


sign4, logdet4 = np.linalg.slogdet(doublet(1.0, m4))
herm = g5_full @ (wilson(shape4, links4, gam4) + m4 * np.eye(dim4))
assert np.allclose(herm, herm.conj().T)
q4 = np.linalg.eigvalsh(herm)
bound4 = 2 * dim4 * np.log(mu4)
assert abs(sign4 - 1) < 1e-8
assert abs(logdet4 - np.sum(np.log(q4**2 + mu4**2))) < 1e-7
assert logdet4 > bound4


def correlators4(r, m):
    """Charged PP and AP correlators between two sites, from the full inverse."""
    prop = np.linalg.inv(doublet(r, m)).reshape(8, vol4, 3, 8, vol4, 3)
    y = 5
    out = prop[:, y, :, :, 0, :].reshape(24, 24)
    ret = prop[:, 0, :, :, y, :].reshape(24, 24)
    vert_p = np.kron(np.kron(s1, g5), np.eye(3))
    vert_a = np.kron(np.kron(s1, gam4[3] @ g5), np.eye(3))
    return [-np.trace(v @ out @ vert_p @ ret) for v in (vert_p, vert_a)]


pp_a, ap_a = correlators4(1.0, m4)
pp_b, ap_b = correlators4(-1.0, -m4)
pp_c, _ = correlators4(-1.0, m4)
assert abs(pp_a - pp_b) < 1e-9 * abs(pp_a)
assert abs(ap_a + ap_b) < 1e-9 * abs(pp_a)
assert abs(pp_a - pp_c) > 1e-3 * abs(pp_a)

# ---- exceptional real mode: two dimensions, one unit of magnetic flux ----
nf, mu_f = 8, 0.1
xs, ys = np.meshgrid(np.arange(nf), np.arange(nf), indexing="ij")
ux = np.where(xs == nf - 1, np.exp(-2j * np.pi * ys / nf), 1.0)
uy = np.exp(2j * np.pi * xs / nf**2)
links_f = np.array([ux.ravel(), uy.ravel()]).reshape(2, nf * nf, 1, 1)
d_flux = wilson((nf, nf), links_f, [s1, s2])
eig = np.linalg.eigvals(d_flux)
real_modes = eig.real[np.abs(eig.imag) < 1e-9]
lam0 = real_modes.min()
one_f = np.eye(len(d_flux))
g5_f = np.kron(s3, np.eye(nf * nf))
sv_plain = np.linalg.svd(d_flux - lam0 * one_f, compute_uv=False).min()
sv_twist = np.linalg.svd(d_flux - lam0 * one_f + 1j * mu_f * g5_f,
                         compute_uv=False).min()
sg_lo = np.linalg.slogdet(d_flux - (lam0 + 0.02) * one_f)[0].real
sg_hi = np.linalg.slogdet(d_flux - (lam0 - 0.02) * one_f)[0].real
assert sv_plain < 1e-9 and abs(sv_twist - mu_f) < 1e-9
assert sg_lo * sg_hi < -0.99


# ---- free quark at zero momentum: pole of the propagator ----
def free_energy(m, mu):
    return np.arccosh((1 + (1 + m) ** 2 + mu**2) / (2 * (1 + m)))


am = 0.1
free = {}
for deg in (0, 60, 90):
    w = np.radians(deg)
    m, mu = am * np.cos(w), am * np.sin(w)
    e = free_energy(m, mu)
    p = 1j * e
    mat = 1j * s2 * np.sin(p) + (1 - np.cos(p) + m) * s0 + 1j * mu * s3
    assert abs(np.linalg.det(mat)) < 1e-12
    free[deg] = e / am
assert abs(free[0] - np.log(1 + am) / am) < 1e-10
assert abs(free[90] - 2 * np.arcsinh(am / 2) / am) < 1e-10


# ---- scaling test: smooth U(1) fields, time extent 2L, antiperiodic time ----
def potential(n, c):
    x = np.arange(n) / n
    return c * (np.sin(2 * np.pi * x) + 0.5 * np.cos(4 * np.pi * x)) / n


def frequencies(n):
    return np.pi * (2 * np.arange(2 * n) + 1) / (2 * n)


def blocks(n, c, m, mu):
    """One-flavour Dirac matrix for every time frequency, lattice units."""
    theta = frequencies(n)[:, None] + potential(n, c)
    shift, unit = np.roll(np.eye(n), 1, axis=1), np.eye(n)
    base = np.kron(s1, (shift - shift.T) / 2) + 1j * mu * np.kron(s3, unit)
    base = base + np.kron(s0, (m + 2) * unit - (shift + shift.T) / 2)
    mats = np.repeat(base[None], 2 * n, axis=0)
    i = np.arange(n)
    mats[:, i, i] -= np.cos(theta)
    mats[:, n + i, n + i] -= np.cos(theta)
    mats[:, i, n + i] += np.sin(theta)
    mats[:, n + i, i] -= np.sin(theta)
    return mats


# the frequency blocks must reproduce the full position-space determinant
nb = 6
phase_t = np.repeat(np.exp(1j * potential(nb, 2.0))[:, None], 2 * nb, axis=1)
phase_t[:, -1] *= -1
links_b = np.array([np.ones(2 * nb * nb), phase_t.ravel()])
full = wilson((nb, 2 * nb), links_b.reshape(2, -1, 1, 1), [s1, s2])
full = full + 0.1 * np.eye(len(full))
full = full + 0.2j * np.kron(s3, np.eye(2 * nb * nb))
log_blocks = np.linalg.slogdet(blocks(nb, 2.0, 0.1, 0.2))[1].sum()
assert abs(np.linalg.slogdet(full)[1] - log_blocks) < 1e-8

AMPLITUDES = (0.0, 1.0, 2.0)


def measure(n, m, mu):
    """X = ln C(L/2)/C(L), ratio AP/PP at L/2, and field weights."""
    source = np.zeros((1, 2 * n, 2), dtype=complex)
    source[0, 0, 0] = source[0, n, 1] = 1
    phase = np.exp(1j * np.outer([n // 2, n], frequencies(n))) / (2 * n)
    logs, pps, aps = [], [], []
    for c in AMPLITUDES:
        pp, ap = np.zeros(2), np.zeros(2)
        for flavour in (1, -1):
            mats = blocks(n, c, m, flavour * mu)
            sol = np.linalg.solve(mats, np.repeat(source, 2 * n, axis=0))
            g = np.tensordot(phase, sol, axes=(1, 0)).reshape(2, 2, n, 2)
            pp += np.sum(np.abs(g) ** 2, axis=(1, 2, 3)) / 2
            ap -= np.einsum("ab,tbxs,taxs->t", s2, g, g.conj()).real / 2
        logs.append(2 * np.linalg.slogdet(mats)[1].sum() - c**2 / 2)
        pps.append(pp)
        aps.append(ap)
    weight = np.exp(np.array(logs) - logs[0])
    weight /= weight.sum()
    pp, ap = weight @ np.array(pps), weight @ np.array(aps)
    return np.log(pp[0] / pp[1]), ap[0] / pp[0], weight


SIZES = (16, 24, 32, 48)
ML, KAPPA = 3.0, 4.0
cases = {
    "untwisted": lambda n: (ML / n, 0.0),
    "twist 60 deg": lambda n: (ML * np.cos(np.pi / 3) / n,
                               ML * np.sin(np.pi / 3) / n),
    "maximal twist": lambda n: (0.0, ML / n),
    "maximal, mistuned": lambda n: (KAPPA / n**2, ML / n),
}
h = 1 / np.array(SIZES)
xval, odd, weights, limit, linear, order = {}, {}, {}, {}, {}, {}
for name, masses in cases.items():
    res = [measure(n, *masses(n)) for n in SIZES]
    xval[name] = np.array([v[0] for v in res])
    odd[name] = np.array([v[1] for v in res])
    weights[name] = res[-1][2]
    coef = np.linalg.solve(np.vander(h, 4, increasing=True), xval[name])
    limit[name], linear[name] = coef[0], coef[1]
    v = xval[name]
    order[name] = np.log(abs((v[0] - v[2]) / (v[1] - v[3]))) / np.log(1.5)

print("4D random SU(3), 2^4 sites: one-flavour dimension N =", dim4)
print(f"  m0 = {m4}, mu = {mu4} (lattice units)")
print(f"  ln det of doublet = {logdet4:.4f}, lower bound = {bound4:.4f}")
print(f"  PP at (r,m0), (-r,-m0), (-r,m0): {pp_a.real:.6e},"
      f" {pp_b.real:.6e}, {pp_c.real:.6e}")
print(f"2D one flux unit, {nf}x{nf}: real eigenvalue = {lam0:.6f} (1/a)")
print(f"  smallest singular value at m0 = -eigenvalue, mu=0: {sv_plain:.1e}")
print(f"  same with mu = {mu_f}: {sv_twist:.6f} (1/a)")
print(f"  one-flavour det sign below, above: {sg_lo:.0f}, {sg_hi:.0f}")
print(f"Free quark E/M at aM = {am}:")
for deg, val in free.items():
    print(f"  twist {deg} deg: {val:.6f}")
print(f"Smooth-field model: M L = {ML}, mistuning m0 = {KAPPA} a/L^2")
print("  field amplitudes c =", AMPLITUDES)
print("  X at L/a =", SIZES)
for name in cases:
    print(f"  {name}: " + " ".join(f"{v:.6f}" for v in xval[name]))
for name in cases:
    print(f"  {name}: limit {limit[name]:.5f},"
          f" coefficient of a/L {linear[name]:.4f},"
          f" effective order {order[name]:.3f}")
print("  linear coefficient ratio, 60 deg to untwisted:"
      f" {linear['twist 60 deg'] / linear['untwisted']:.4f}")
print("  field weights, maximal twist, L/a=48: "
      + " ".join(f"{v:.4f}" for v in weights["maximal twist"]))
print("  odd ratio AP/PP at L/2, maximal twist: "
      + " ".join(f"{v:.6f}" for v in odd["maximal twist"]))
print("  AP/PP at L/2, untwisted: "
      + " ".join(f"{v:.6f}" for v in odd["untwisted"]))

# Tolerances allow for the truncated cubic fit and possible a^2 ln(a) terms.
ref = abs(linear["untwisted"])
assert ref > 0.5
assert abs(linear["maximal twist"]) < 0.05 * ref
assert abs(linear["maximal, mistuned"]) < 0.05 * ref
assert abs(linear["twist 60 deg"] / linear["untwisted"] - 0.5) < 0.05
assert max(limit.values()) - min(limit.values()) < 0.01
odd_max = odd["maximal twist"]
assert abs(odd_max[3] / odd_max[1] - 0.5) < 0.03
print("all tests passed")
```

Output:

```
4D random SU(3), 2^4 sites: one-flavour dimension N = 192
  m0 = 0.3, mu = 0.2 (lattice units)
  ln det of doublet = 558.5467, lower bound = -618.0242
  PP at (r,m0), (-r,-m0), (-r,m0): -8.175422e-03, -8.175422e-03, -2.141219e-02
2D one flux unit, 8x8: real eigenvalue = 0.048509 (1/a)
  smallest singular value at m0 = -eigenvalue, mu=0: 5.0e-16
  same with mu = 0.1: 0.100000 (1/a)
  one-flavour det sign below, above: -1, 1
Free quark E/M at aM = 0.1:
  twist 0 deg: 0.953102
  twist 60 deg: 0.975513
  twist 90 deg: 0.999584
Smooth-field model: M L = 3.0, mistuning m0 = 4.0 a/L^2
  field amplitudes c = (0.0, 1.0, 2.0)
  X at L/a = (16, 24, 32, 48)
  untwisted: 2.142848 2.212872 2.250398 2.289769
  twist 60 deg: 2.252709 2.290747 2.310713 2.331339
  maximal twist: 2.378396 2.376139 2.375407 2.374926
  maximal, mistuned: 2.366762 2.370967 2.372498 2.373634
  untwisted: limit 2.37455, coefficient of a/L -4.2750, effective order 0.827
  twist 60 deg: limit 2.37465, coefficient of a/L -2.1472, effective order 0.880
  maximal twist: limit 2.37469, coefficient of a/L -0.0106, effective order 2.225
  maximal, mistuned: limit 2.37468, coefficient of a/L -0.0098, effective order 1.888
  linear coefficient ratio, 60 deg to untwisted: 0.5023
  field weights, maximal twist, L/a=48: 0.6351 0.3224 0.0425
  odd ratio AP/PP at L/2, maximal twist: 0.084160 0.056584 0.042549 0.028414
  AP/PP at L/2, untwisted: -0.963052 -0.964559 -0.965221 -0.965794
all tests passed
```
